# Coulomb integrals of real $d$ orbitals and the Kanamori Hamiltonian: verification in Python

```python
# Result under test (real d orbitals phi_a = R(r) sqrt(15/8pi) n.Q_a.n, Q_a symmetric,
# traceless, tr Q_a Q_b = delta_ab, one common radial function R):
#   (ab|cd) = A d_ab d_cd + 24 t B + C Sig,  t = tr(S_ab S_cd) - d_ab d_cd/3,
#   S_ab = {Q_a,Q_b}/2,  Sig = d_ab d_cd + d_ac d_bd + d_ad d_bc,
#   A = F0-49F4/441, B = F2/49-5F4/441, C = 35F4/441 (F0,F2,F4 Slater integrals).
# U=(aa|aa)=A+4B+3C, J_ab=(ab|ab)=3B+C in t2g, 4B+C in eg, U'_ab=(aa|bb)=U-2J_ab.
# Independent side: angular quadrature, analytic Gaussian integrals, diagonalization.
import itertools
import numpy as np, sympy as sp
from scipy.constants import physical_constants as pc
from scipy.special import eval_legendre
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from pyscf import gto, dft
from pyscf.scf import hf
hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]
A0 = pc['Bohr radius'][0]*1e10

# symbolic: harmonic splitting and Cayley-Hamilton identity
def generic(s):
    p = sp.symbols(s+'0:5')
    return sp.Matrix([[p[0], p[2], p[3]], [p[2], p[1], p[4]], [p[3], p[4], -p[0]-p[1]]])
Ma, Mb = generic('a'), generic('b')
xyz = sp.symbols('x y z'); rv = sp.Matrix(xyz); r2 = rv.dot(rv); g = (Ma*Mb).trace()
S0 = (Ma*Mb+Mb*Ma)/2 - g*sp.eye(3)/3
h4 = sp.expand(rv.dot(Ma*rv)*rv.dot(Mb*rv) - sp.Rational(4, 7)*r2*rv.dot(S0*rv)
               - sp.Rational(2, 15)*g*r2**2)
assert sp.expand(sum(sp.diff(h4, v, 2) for v in xyz)) == 0
assert sp.expand((Ma*Ma*Ma*Ma).trace() - (Ma*Ma).trace()**2/2) == 0

names = ['xy', 'yz', 'xz', 'z2', 'x2-y2']
Q = np.zeros((5, 3, 3))
for a, (i, j) in enumerate([(0, 1), (1, 2), (0, 2)]):
    Q[a, i, j] = Q[a, j, i] = 1/np.sqrt(2)
Q[3] = np.diag([-1, -1, 2])/np.sqrt(6); Q[4] = np.diag([1, -1, 0])/np.sqrt(2)

def formula(Qs):
    G = np.einsum('aij,bij->ab', Qs, Qs)
    S = np.einsum('aij,bjk->abik', Qs, Qs); S = (S+S.transpose(1, 0, 2, 3))/2
    GG = np.einsum('ab,cd->abcd', G, G)
    t = np.einsum('abij,cdji->abcd', S, S) - GG/3
    return GG, 24*t, GG+GG.transpose(0, 2, 1, 3)+GG.transpose(0, 3, 2, 1)

ct, wt = np.polynomial.legendre.leggauss(8); ph = 2*np.pi*np.arange(16)/16
st = np.sqrt(1-ct**2)
n = np.array([[s*np.cos(p), s*np.sin(p), c] for c, s in zip(ct, st) for p in ph])
w = np.repeat(wt, 16)*2*np.pi/16
NORM = np.sqrt(15/(8*np.pi))
ang = lambda Qs: NORM*np.einsum('pi,aij,pj->pa', n, Qs, n)

def quadrature(Qs):
    Y = ang(Qs); rho = np.einsum('p,pa,pb->pab', w, Y, Y).reshape(len(w), 25)
    wk = [(rho.T@eval_legendre(k, np.clip(n@n.T, -1, 1))@rho).reshape(5, 5, 5, 5)
          for k in range(7)]
    for k in (1, 3, 5, 6):
        assert abs(wk[k]).max() < 1e-12
    return wk[0], 49*wk[2], 1.4*wk[0]+7*wk[2]+12.6*wk[4]   # coefficients of A, B, C

rng = np.random.default_rng(1)
for O in [np.eye(5)]+[np.linalg.qr(rng.normal(size=(5, 5)))[0] for _ in range(3)]:
    Qs = np.einsum('ab,bij->aij', O, Q); q = quadrature(Qs); f = formula(Qs); Y = ang(Qs)
    for u, v in zip(q, f):
        assert abs(u-v).max() < 1e-11
    assert abs(np.einsum('p,pa,pb,pc,pd->abcd', w, Y, Y, Y, Y)-5*f[2]/(28*np.pi)).max() < 1e-12
    curl = NORM*np.cross(n[:, None, :], 2*np.einsum('aij,pj->pai', Qs, n))
    L2 = (np.einsum('p,pa,pbk->abk', w, Y, curl)**2).sum(-1)
    for a in range(5):
        assert np.allclose([c[a, a, a, a] for c in q], [1, 4, 3], atol=1e-11)
    for a, b in itertools.combinations(range(5), 2):
        xx = np.trace(Qs[a]@Qs[a]@Qs[b]@Qs[b]); jb = q[1][a, b, a, b]
        for c in q:
            assert abs(c[a, a, b, b]+2*c[a, b, a, b]-c[a, a, a, a]) < 1e-11
        assert abs(jb-(4-L2[a, b])) < 1e-11 and abs(jb-(6-12*xx)) < 1e-11
        assert -1e-11 < jb < 4+1e-11

# Ni2+ 3d8, spherical spin-averaged PBE/def2-TZVP
mol = gto.M(atom='Ni 0 0 0', basis='def2-tzvp', charge=2, spin=0, verbose=0)
loc = mol.ao_loc_nr()
aol = np.concatenate([[mol.bas_angular(i)]*(loc[i+1]-loc[i]) for i in range(mol.nbas)])
Sv = mol.intor('int1e_ovlp')
def spherical_occ(mo_energy=None, mo_coeff=None):
    pop = mo_coeff*(Sv@mo_coeff); occ = np.zeros(len(mo_energy))
    for l, cnt, val in ((0, 3, 2.0), (1, 6, 2.0), (2, 5, 1.6)):
        ids = [i for i in np.argsort(mo_energy) if pop[aol == l, i].sum() > 0.5]
        occ[ids[:cnt]] = val
    return occ
mf = dft.RKS(mol); mf.xc = 'pbe'; mf.chkfile = None; mf.get_occ = spherical_occ
mf.conv_tol = 1e-9; mf.max_cycle = 100; mf.kernel()
assert mf.converged
Fk = mf.get_fock(); idx = np.where(aol == 2)[0].reshape(-1, 5)
sol = [eigh(Fk[np.ix_(idx[:, m], idx[:, m])], Sv[np.ix_(idx[:, m], idx[:, m])]) for m in range(5)]
assert np.ptp([s[0][0] for s in sol]) < 1e-6
Cd = np.zeros((mol.nao, 5))
for m in range(5):
    Cd[idx[:, m], m] = sol[0][1][:, 0]
vals = mol.eval_gto('GTOval_sph', n)@Cd
T = np.linalg.lstsq(vals, np.sqrt(4*np.pi/5*(vals[0]**2).sum())*ang(Q), rcond=None)[0]
assert abs(T.T@T-np.eye(5)).max() < 1e-9
Cd = Cd@T
def transform(m, Cm):
    return EV*np.einsum('pqrs,pa,qb,rc,sd->abcd', m.intor('int2e'), Cm, Cm, Cm, Cm, optimize=True)
eri = transform(mol, Cd)
xg = np.linspace(np.log(1e-4), np.log(25.0), 4001); r = np.exp(xg)
axis = mol.eval_gto('GTOval_sph', np.outer(r, [0, 0, 1.0]))@Cd
P2 = r**2*4*np.pi/5*(axis**2).sum(1)
integ = lambda f: float(CubicSpline(xg, f*r).integrate(xg[0], xg[-1]))
assert abs(integ(P2)-1) < 1e-8
def slater(k):
    inner = CubicSpline(xg, P2*r**(k+1)).antiderivative()(xg)
    return 2*EV*integ(P2*inner/r**(k+1))
F0, F2, F4 = slater(0), slater(2), slater(4)
A, B, C = F0-49*F4/441, F2/49-5*F4/441, 35*F4/441
f = formula(Q); dev = abs(eri-(A*f[0]+B*f[1]+C*f[2])).max()
TOL = 1e-5   # eV, radial spline quadrature
assert dev < TOL
U, Jt, Je = A+4*B+3*C, 3*B+C, 4*B+C
print('Ni2+ 3d8 spherical PBE/def2-TZVP, bare integrals')
print(f'3d eigenvalue {sol[0][0][0]*EV:.3f} eV; <r> = {integ(P2*r)*A0:.4f} angstrom')
print(f'F0 = {F0:.4f}  F2 = {F2:.4f}  F4 = {F4:.4f} eV; F4/F2 = {F4/F2:.4f}')
print(f'F2/49 = {F2/49:.5f}  F4/441 = {F4/441:.5f} eV')
print(f'A = {A:.4f}  B = {B:.5f}  C = {C:.5f} eV; C/B = {C/B:.3f}')
print(f'U = {U:.4f} eV = {U/EV:.5f} hartree')
print(f'J(t2g) = {Jt:.4f} eV = {Jt/EV:.5f} hartree; J(eg) = {Je:.4f} eV = {Je/EV:.5f} hartree')
print(f'max |Gaussian integral - formula| over 625 = {dev:.1e} eV')
claimed = {(0, 1): 3, (0, 2): 3, (1, 2): 3, (3, 4): 4, (0, 3): 4, (0, 4): 0,
           (1, 3): 1, (2, 3): 1, (1, 4): 3, (2, 4): 3}
print("pair: tr(Qa^2 Qb^2), B coefficient of J, J, U', U'+2J (last three eV)")
for (a, b), m in claimed.items():
    J, Up = eri[a, b, a, b], eri[a, a, b, b]
    assert abs(J-(m*B+C)) < TOL and abs(Up+2*J-eri[a, a, a, a]) < 1e-7
    xx = np.trace(Q[a]@Q[a]@Q[b]@Q[b])
    print(f'  {names[a]},{names[b]}: {xx:.4f} {abs((J-C)/B):.3f} {J:.4f} {Up:.4f} {Up+2*J:.4f}')
Jm = np.mean([eri[a, b, a, b] for a, b in claimed])
assert abs(Jm-5*(F2+F4)/98) < TOL and abs(Jm-C-2.5*B) < TOL
print(f'mean J over ten pairs = {Jm:.4f} eV')
v = np.array([1j, 0, 0, 0, 1])/np.sqrt(2)
U22 = np.einsum('abcd,a,b,c,d', eri, v.conj(), v, v.conj(), v).real
assert abs(U22-(A+4*B+2*C)) < TOL
print(f'U of complex m=2 orbital = {U22:.4f} eV')
assert abs(eri[3, 4, 2, 2]+2*np.sqrt(3)*B) < TOL and abs(eri[3, 2, 4, 2]-np.sqrt(3)*B) < TOL
print(f'(z2 x2-y2|xz xz) = {eri[3,4,2,2]:.4f} eV; (z2 xz|x2-y2 xz) = {eri[3,2,4,2]:.4f} eV')

# Kanamori operator against the projected Coulomb operator, whole Fock space
def fock_check(orbs, J):
    M = len(orbs); e = eri[np.ix_(orbs, orbs, orbs, orbs)]; c = []
    for j in range(2*M):
        op = np.eye(1)
        for k in range(2*M):
            op = np.kron(op, np.diag([1., -1.]) if k < j else
                         np.array([[0., 1.], [0., 0.]]) if k == j else np.eye(2))
        c.append(op)
    an = lambda a, s: c[2*a+s]
    N = lambda a, s: an(a, s).T@an(a, s)
    H = sum(0.5*e[a, b, p, d]*an(a, s).T@an(p, u).T@an(d, u)@an(b, s)
            for a, b, p, d in itertools.product(range(M), repeat=4) for s in (0, 1) for u in (0, 1))
    K = sum(U*N(a, 0)@N(a, 1) for a in range(M))
    for a, b in itertools.permutations(range(M), 2):
        K = K + (U-2*J)*N(a, 0)@N(b, 1) + 0.5*(U-3*J)*(N(a, 0)@N(b, 0)+N(a, 1)@N(b, 1))
        K = K - J*an(a, 0).T@an(a, 1)@an(b, 1).T@an(b, 0) + J*an(a, 0).T@an(a, 1).T@an(b, 1)@an(b, 0)
    assert abs(H-K).max() < 20*TOL
fock_check([0, 1, 2], Jt); fock_check([3, 4], Je)

def levels(e, eps):
    M = len(eps); H = e.transpose(0, 2, 1, 3).reshape(M*M, M*M) + np.diag(np.add.outer(eps, eps).ravel())
    swap = np.eye(M*M).reshape(M, M, M*M).transpose(1, 0, 2).reshape(M*M, M*M)
    s, V = np.linalg.eigh(swap)
    return [np.linalg.eigvalsh(V[:, k].T@H@V[:, k]) for k in (s < 0, s > 0)]   # triplets, singlets
tr, si = levels(eri[:3, :3, :3, :3], np.zeros(3))
assert np.allclose(tr, U-3*Jt, atol=TOL, rtol=0) and np.allclose(si, [U-Jt]*5+[U+2*Jt], atol=TOL, rtol=0)
print(f't2g^2: 3T1 {tr[0]:.4f}  1T2,1E {si[0]:.4f}  1A1 {si[-1]:.4f} eV')
tr, si = levels(eri[3:, 3:, 3:, 3:], np.zeros(2))
assert np.allclose(tr, U-3*Je, atol=TOL, rtol=0) and np.allclose(si, [U-Je]*2+[U+Je], atol=TOL, rtol=0)
print(f'eg^2: 3A2 {tr[0]:.4f}  1E {si[0]:.4f}  1A1 {si[-1]:.4f} eV')
tr, si = levels(eri, np.zeros(5))
assert np.allclose(tr, [A-8*B]*7+[A+7*B]*3, atol=TOL, rtol=0)
assert np.allclose(si, [A-3*B+2*C]*5+[A+4*B+2*C]*9+[A+14*B+7*C], atol=TOL, rtol=0)
print(f'd^2: 3F {tr[0]:.4f} 3P {tr[-1]:.4f} 1D {si[0]:.4f} 1G {si[5]:.4f} 1S {si[-1]:.4f} eV')
mean_field = 2*np.einsum('abcc->ab', eri)-np.einsum('accb->ab', eri)
assert abs(mean_field-mean_field[0, 0]*np.eye(5)).max() < 1e-7
keep = np.array([len(set(i)) <= 2 for i in itertools.product(range(5), repeat=4)]).reshape(eri.shape)
for D in (1.0, 1000.0):
    eps = np.array([D, D, D, 0, 0]); tr, si = levels(eri, eps)
    gap = 8*B+2*C+(B+2*D)/2-np.sqrt((B+2*D)**2/4+12*B**2)
    assert np.allclose(si[:2]-tr[0], gap, atol=TOL, rtol=0) and abs(tr[0]-(A-8*B)) < TOL
    print(f'd8 holes, 10Dq = {D:.0f} eV: E(1E)-E(3A2) = {si[0]-tr[0]:.4f} eV')
assert abs(gap-2*Je) < 1e-3
print(f'2 J(eg) = {2*Je:.4f} eV; coupling 2 sqrt3 B = {2*np.sqrt(3)*B:.4f} eV')
tr, si = levels(eri*keep, np.array([1., 1, 1, 0, 0]))
assert si[1]-si[0] > 0.05 and abs(si[1]-(A+2*C)) < TOL
print(f'pair terms only, 10Dq = 1 eV: 1E split by {si[1]-si[0]:.4f} eV')

# cubic symmetry only: d orbitals with a g admixture of the same cubic species
alpha, eta = 5.0, 0.3
ab = alpha*A0**2
mod = gto.M(atom='H 0 0 0', basis={'H': [[2, [ab, 1.0]], [4, [ab, 1.0]]]}, spin=1, verbose=0)
ao = mod.eval_gto('GTOval_sph', n); X, Yc, Z = n.T
assert abs(mod.intor('int1e_ovlp')-np.eye(14)).max() < 1e-10
def mixed(fd, fg):
    out = []
    for fn, blk, amp in ((fd, ao[:, :5], np.cos(eta)), (fg, ao[:, 5:], np.sin(eta))):
        cf = np.linalg.lstsq(blk, fn, rcond=None)[0]
        assert abs(blk@cf-fn).max() < 1e-9
        out.append(amp*cf/np.linalg.norm(cf))
    return np.concatenate(out)
cyc = [(X, Yc, Z), (Yc, Z, X), (Z, X, Yc)]
t2 = [mixed(x*y, x*y*(7*z*z-1)) for x, y, z in cyc]
ee = [mixed(x*x-y*y, (x*x-y*y)*(7*z*z-1)) for x, y, z in cyc]
Cm = np.array(t2+[(ee[2]-ee[1])/np.sqrt(3), ee[0]]).T
assert abs(Cm.T@Cm-np.eye(5)).max() < 1e-10
em = transform(mod, Cm)
gap_t = em[0, 0, 0, 0]-em[0, 0, 1, 1]-2*em[0, 1, 0, 1]
gap_e = em[3, 3, 3, 3]-em[3, 3, 4, 4]-2*em[3, 4, 3, 4]
assert abs(gap_e) < 1e-8 and abs(em[3, 3, 3, 3]-em[4, 4, 4, 4]) < 1e-8 and abs(gap_t) > 3e-3
print(f'cubic model: exponent {alpha} angstrom^-2, d-g mixing angle {eta} rad')
print(f"  t2g: U {em[0,0,0,0]:.4f} U' {em[0,0,1,1]:.4f} J {em[0,1,0,1]:.4f} U-U'-2J {gap_t:.4f} eV")
print(f"  eg:  U {em[3,3,3,3]:.4f} U' {em[3,3,4,4]:.4f} J {em[3,4,3,4]:.4f} U-U'-2J {abs(gap_e):.4f} eV")
print('done: every assertion held')
```

It prints:

```
Ni2+ 3d8 spherical PBE/def2-TZVP, bare integrals
3d eigenvalue -28.554 eV; <r> = 0.5110 angstrom
F0 = 26.3288  F2 = 12.0365  F4 = 7.4619 eV; F4/F2 = 0.6199
F2/49 = 0.24564  F4/441 = 0.01692 eV
A = 25.4997  B = 0.16104  C = 0.59222 eV; C/B = 3.677
U = 27.9205 eV = 1.02606 hartree
J(t2g) = 1.0753 eV = 0.03952 hartree; J(eg) = 1.2364 eV = 0.04544 hartree
max |Gaussian integral - formula| over 625 = 3.5e-11 eV
pair: tr(Qa^2 Qb^2), B coefficient of J, J, U', U'+2J (last three eV)
  xy,yz: 0.2500 3.000 1.0753 25.7698 27.9205
  xy,xz: 0.2500 3.000 1.0753 25.7698 27.9205
  yz,xz: 0.2500 3.000 1.0753 25.7698 27.9205
  z2,x2-y2: 0.1667 4.000 1.2364 25.4478 27.9205
  xy,z2: 0.1667 4.000 1.2364 25.4478 27.9205
  xy,x2-y2: 0.5000 0.000 0.5922 26.7361 27.9205
  yz,z2: 0.4167 1.000 0.7533 26.4140 27.9205
  xz,z2: 0.4167 1.000 0.7533 26.4140 27.9205
  yz,x2-y2: 0.2500 3.000 1.0753 25.7698 27.9205
  xz,x2-y2: 0.2500 3.000 1.0753 25.7698 27.9205
mean J over ten pairs = 0.9948 eV
U of complex m=2 orbital = 27.3283 eV
(z2 x2-y2|xz xz) = -0.5579 eV; (z2 xz|x2-y2 xz) = 0.2789 eV
t2g^2: 3T1 24.6945  1T2,1E 26.8452  1A1 30.0712 eV
eg^2: 3A2 24.2114  1E 26.6841  1A1 29.1569 eV
d^2: 3F 24.2114 3P 26.6270 1D 26.2010 1G 27.3283 1S 31.8998 eV
d8 holes, 10Dq = 1 eV: E(1E)-E(3A2) = 2.3372 eV
d8 holes, 10Dq = 1000 eV: E(1E)-E(3A2) = 2.4726 eV
2 J(eg) = 2.4728 eV; coupling 2 sqrt3 B = 0.5579 eV
pair terms only, 10Dq = 1 eV: 1E split by 0.1355 eV
cubic model: exponent 5.0 angstrom^-2, d-g mixing angle 0.3 rad
  t2g: U 23.2159 U' 22.5322 J 2.4921 U-U'-2J -4.3004 eV
  eg:  U 23.2159 U' 21.7088 J 0.7535 U-U'-2J 0.0000 eV
done: every assertion held
```
